## Plateaus of the doubly averaged potential at a metal/semiconductor interface

**Conventions.** The $z$ axis is normal to the interface, with metal on the left and semiconductor on the right. $V(z)$ is the potential energy of an electron, averaged over the plane at height $z$ and integrable on every finite interval. There is no macroscopic field in either bulk region, so

$$V(z)=\begin{cases}V_M+p_M(z), & z<z_1\\ V_S+p_S(z), & z>z_2\end{cases}$$

with $z_1\le z_2$. The functions $p_M$ and $p_S$ have periods $a_M$ and $a_S$ and zero mean over a period. Between $z_1$ and $z_2$ lies the perturbed interface region, where $V$ is arbitrary. The window average of width $a$ is

$$(A_af)(z)=\frac1a\int_{-a/2}^{a/2}f(z+u)\,du .$$

### Problem 1. What one window removes

Show that $A_a$ removes every zero-mean function of period $a$. Find what it leaves of a ripple $\cos(2\pi z/b)$ with another period $b$.

**Solution.** If $p$ has period $a$, the window covers one full period wherever it is centred. The integral of $p$ over a full period is zero, hence $A_ap=0$. This covers all harmonics of $p$ at once.

For the ripple put $q=2\pi/b$. The part of $\cos(qz+qu)$ that is odd in $u$ integrates to zero, and

$$A_a\cos(qz)=\frac{\cos(qz)}{a}\int_{-a/2}^{a/2}\cos(qu)\,du=r\cos(qz),\qquad r=\frac{\sin(\pi a/b)}{\pi a/b}.$$

The factor $r$ vanishes if and only if $a/b$ is a positive integer. For any other ratio of periods, a window fitted to one crystal leaves this ripple of the other crystal in place.

### Problem 2. Two windows as one weight function

Write the double average $\overline{\overline V}=A_{a_S}A_{a_M}V$ as a single weighted integral. Find the reach of the weight, and show that the order of the two averages does not matter.

**Solution.** Inserting the definition twice gives

$$\overline{\overline V}(z)=\frac{1}{a_Ma_S}\int_{-a_S/2}^{a_S/2}dv\int_{-a_M/2}^{a_M/2}dw\;V(z+v+w).$$

Set $u=v+w$. At fixed $u$, the allowed $v$ satisfy $|v|\le a_S/2$ and $|u-v|\le a_M/2$. They fill the overlap of two intervals of lengths $a_S$ and $a_M$ whose centres are $|u|$ apart. With

$$\ell=\frac{a_M+a_S}{2}$$

the overlap has length $\min(a_M,a_S,\ell-|u|)$ for $|u|\le\ell$ and is empty beyond. Therefore

$$\overline{\overline V}(z)=\int_{-\ell}^{\ell}K(u)\,V(z+u)\,du,\qquad K(u)=\frac{\min(a_M,\,a_S,\,\ell-|u|)}{a_Ma_S}.$$

The weight is a trapezoid, or a triangle if the periods are equal. It reaches a distance $\ell$ to each side. Exchanging $a_M$ and $a_S$ leaves $K$ unchanged, so the order of averaging is immaterial. Putting $V=1$ in the double integral gives $\int K\,du=1$, so constants pass through unchanged.

### Problem 3. Exact plateaus and the full step

Show that $\overline{\overline V}=V_M$ for $z\le z_1-\ell$ and $\overline{\overline V}=V_S$ for $z\ge z_2+\ell$.

**Solution.** For $z\le z_1-\ell$ the weight covers points up to $z+\ell\le z_1$, where $V=V_M+p_M$. The constant passes through. In the double integral of Problem 2, the inner integral of $p_M$ runs over a full period $a_M$ and vanishes for every $v$. Hence $\overline{\overline V}(z)=V_M$.

For $z\ge z_2+\ell$ the weight covers the semiconductor's bulk form $V_S+p_S$. Take the integral over the window $a_S$ first, which the symmetry of $K$ permits. It removes $p_S$, and $\overline{\overline V}(z)=V_S$.

The difference between the plateaus is the full step,

$$\Delta V=V_S-V_M ,$$

whatever the potential does between $z_1$ and $z_2$.

If a bulk region is a layer of finite length $L$ between two perturbed regions, the same argument excludes a distance $\ell$ at each end. A plateau of length $L-2\ell=L-(a_M+a_S)$ remains when $L>a_M+a_S$.

### Problem 4. The plateau ends exactly at the distance $\ell$

Let $z_1$ be the true end of the metal's bulk form: the difference

$$D(t)=V(z_1+t)-V_M-p_M(z_1+t),\qquad t>0,$$

does not vanish almost everywhere on any interval $0<t<s_0$. Show that the metal plateau cannot extend beyond $z_1-\ell$.

**Solution.** Move a distance $s$ past the edge, to $z=z_1-\ell+s$ with $0\le s\le\min(a_M,a_S)$. Split $V$ into the continued bulk form, which averages to $V_M$, and the difference $D$, which is present at $t>0$. The point $z_1+t$ corresponds to $u=\ell-s+t\ge0$, where $K=(s-t)/(a_Ma_S)$. Thus

$$\overline{\overline V}(z_1-\ell+s)-V_M=\frac{1}{a_Ma_S}\int_0^s(s-t)\,D(t)\,dt .$$

Differentiating twice with respect to $s$ gives $D(s)/(a_Ma_S)$ for almost every $s$. If the deviation were zero throughout $0\le s\le s_0$, then $D$ would vanish almost everywhere there, against the premise. The plateau therefore ends at $z_1-\ell$. Reflection of the $z$ axis gives the corresponding edge $z_2+\ell$ in the semiconductor.

### Problem 5. TiN/Si(001)

Apply the result to a model of rock-salt TiN on diamond-structure Si(001), with cubic axes parallel. The lattice parameters are assumed: $c_M=$ 0.42 nm for TiN and $c_S=$ 0.54 nm for Si. The plane average runs over a square of side $9c_M=7c_S$, which holds whole lateral periods of both crystals.

The interface region extends from $z_1=0$ to $z_2=d$, with an assumed $d=$ 0.3 nm and an assumed constant potential $V_I=$ 1 eV inside it. The bulk means are assumed to be $V_M=$ −3 eV and $V_S=$ −1 eV. The ripples are

$$p_M=B_M\cos\frac{2\pi z}{a_M},\qquad p_S=B_S\cos\frac{2\pi(z-d)}{a_S},$$

with assumed amplitudes $B_M=$ 2 eV and $B_S=$ 2 eV.

Find (a) the periods and plateau edges, (b) the error of a single average and of a reading too close to the interface, and (c) the Schottky barriers.

**Solution.**

**(a) Periods and edges.** In rock salt, the lattice translation by $c_M/2$ along both $x$ and $z$ carries each (001) layer into the next. A lateral shift does not alter a plane average, so $a_M=c_M/2$. In the diamond structure, a quarter-turn about a screw axis combined with a shift $c_S/4$ along $z$ maps the crystal onto itself. A rotation within the plane does not alter the plane average either, so $a_S=c_S/4$.

| Quantity | Value (nm) |
|---|---|
| $a_M$ | 0.210 |
| $a_S$ | 0.135 |
| $\ell=(a_M+a_S)/2$ | 0.1725 |
| metal plateau: $z\le-\ell$ | −0.1725 |
| silicon plateau: $z\ge d+\ell$ | 0.4725 |

A bulk-like length greater than $a_M+a_S=$ 0.345 nm guarantees a finite layer a plateau of nonzero length. In whole periods, such a length takes at least 2 periods of TiN or 3 periods of Si.

**(b) Two faulty readings.** Suppose the window $a_M$ alone is used. For $z\ge d+a_M/2$ it lies entirely in silicon, and Problem 1 with $a=a_M$ and $b=a_S$ gives $r=$ −0.202. A ripple of amplitude $|r|B_S=$ 0.403 eV survives, and the level read for silicon depends on $z$ by up to this amount to either side of $V_S$. The second window removes it.

Now suppose both windows are used, but the metal level is read at $s=$ 0.1 nm past its plateau edge. Here $s<d$ and $s<\min(a_M,a_S)$, so Problem 4 applies with $D(t)=V_I-V_M-B_M\cos(2\pi t/a_M)$. Since $\int_0^s(s-t)\cos(qt)\,dt=(1-\cos qs)/q^2$, the error is

$$\delta=\frac{1}{a_Ma_S}\left[\frac{(V_I-V_M)s^2}{2}-B_M\left(\frac{a_M}{2\pi}\right)^2\left(1-\cos\frac{2\pi s}{a_M}\right)\right],$$

which equals 0.549 eV.

**(c) Barriers.** Measure each bulk level from the mean potential of its own crystal: $E_F=V_M+\mu_M$ in the metal and $E_v=V_S+\varepsilon_v$ at the valence-band edge of silicon. The assumed values are $\mu_M=$ 7.5 eV and $\varepsilon_v=$ 5 eV. The plateaus give $\Delta V=$ 2 eV. The barrier for holes is

$$\Phi_p=E_F-E_v=\mu_M-\varepsilon_v-\Delta V ,$$

or 0.500 eV. With the silicon gap $E_g=$ 1.12 eV at 300 K (compiled value, Wing 2021), the barrier for electrons is

$$\Phi_n=E_g-\Phi_p ,$$

or 0.620 eV. Both barriers belong to the model, since they rest on its assumed levels.

The faulty metal reading of part (b) replaces $V_M$ by $V_M+\delta$. It lowers the apparent $\Delta V$ by $\delta$, raises the apparent $\Phi_p$ by $\delta$ and lowers the apparent $\Phi_n$ by the same amount. Readings at $z\le-\ell$ and $z\ge d+\ell$ give the model's step without this error and without any ripple.